# How a thin insulating layer shifts the capacitance intercept of a barrier: a program that tests the result

```python
"""
Result under test: for a metal / thin insulator / n-type semiconductor contact
with no charge in the insulator and no interface states,
    1/C^2 = 2 (V_bi + V_R - V_th) / (q eps_s N) + (d/eps_i)^2 ,
so the plot against reverse bias V_R is straight, its slope is that of the bare
contact, and its voltage intercept is
    V_0 = V_bi - V_th + q eps_s N d^2 / (2 eps_i^2).
C: differential capacitance per area; V_bi: total built-in potential;
N: donor density; d, eps_i: insulator thickness and permittivity;
eps_s: semiconductor permittivity; V_th: bulk electron pressure / (q N).
The independent road is a numerical solution of the nonlinear Poisson equation
with Fermi-Dirac electrons, followed by numerical differentiation and a line fit.
SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, k_B, hbar = const.e, const.k, const.hbar
m_e, eps_0 = const.m_e, const.epsilon_0

# Rough typical parameters: n-type InP with a thin deposited oxide
temperature = 300.0
eps_r_semi, eps_r_ins = 12.5, 4.0
mass_electron, mass_hole, gap = 0.08, 0.6, 1.34
barrier = 0.75                      # V, barrier of the aligned bands
doping_ex, thickness_ex = 3e23, 4e-9
ins_barrier, ins_mass = 3.0, 0.5    # eV and electron masses, for tunnelling
frequency = 1e6

eps_s, eps_i = eps_r_semi * eps_0, eps_r_ins * eps_0
kT = k_B * temperature / q          # thermal voltage in V


def band_density(mass):
    return 2 * (mass * m_e * k_B * temperature / (2 * np.pi * hbar**2))**1.5


N_c, N_v = band_density(mass_electron), band_density(mass_hole)

# Normalised Fermi-Dirac integrals by quadrature in t = sqrt(energy / kT)
t = np.arange(0, 9, 0.02)


def fermi_integrals(eta):
    occupation = np.exp(eta - t**2) / (1 + np.exp(eta - t**2))
    half = 4 / np.sqrt(np.pi) * np.sum(t**2 * occupation) * 0.02
    three_half = 8 / (3 * np.sqrt(np.pi)) * np.sum(t**4 * occupation) * 0.02
    return half, three_half


eta_table = np.arange(-65, 3.01, 0.05)
log_half = CubicSpline(eta_table,
                       [np.log(fermi_integrals(e)[0]) for e in eta_table])
log_half_slope = log_half.derivative()


def bulk_eta(doping):
    """(E_F - E_c)/kT in the neutral bulk."""
    return brentq(lambda e: log_half(e) - np.log(doping / N_c), -20, 2.9)


def built_in(doping):
    return barrier + kT * bulk_eta(doping)


def thermal_term(doping):
    half, three_half = fermi_integrals(bulk_eta(doping))
    return kT * three_half / half


x = np.linspace(0, 500e-9, 4001)
h = x[1] - x[0]


def solve_poisson(drop, doping, thickness, sheet=0.0):
    """Newton solution; returns semiconductor charge and surface bending.
    drop: total potential drop; sheet: fixed charge at the inner interface."""
    s = thickness / eps_i
    eta = bulk_eta(doping)
    width = eps_s * (np.sqrt(s**2 + 2 * drop / (q * eps_s * doping)) - s)
    psi = q * doping / (2 * eps_s) * np.clip(width - x, 0, None)**2
    for _ in range(80):
        arg = eta - psi / kT
        n = N_c * np.exp(log_half(arg))
        rho = q * (doping - n)
        d_rho = q * n * log_half_slope(arg) / kT
        res = np.empty_like(psi)
        res[1:-1] = (psi[:-2] - 2 * psi[1:-1] + psi[2:]
                     - h**2 * rho[1:-1] / eps_s)
        res[0] = (drop - s * sheet - psi[0]
                  + s * (eps_s * (psi[1] - psi[0]) / h - rho[0] * h / 2))
        res[-1] = -psi[-1]
        bands = np.ones((3, len(x)))
        bands[1] = -2 - h**2 * d_rho / eps_s
        bands[1, 0] = -1 - s * (eps_s / h + d_rho[0] * h / 2)
        bands[0, 1] = s * eps_s / h
        bands[1, -1] = -1
        bands[2, -2] = 0
        step = solve_banded((1, 1), bands, -res)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson solver did not converge")
    arg = eta - psi / kT
    rho = q * (doping - N_c * np.exp(log_half(arg)))
    return h * (np.sum(rho) - (rho[0] + rho[-1]) / 2), psi[0]


def capacitance(drop, doping, thickness, sheet=0.0, dv=2e-3):
    upper = solve_poisson(drop + dv, doping, thickness, sheet)[0]
    lower = solve_poisson(drop - dv, doping, thickness, sheet)[0]
    return (upper - lower) / (2 * dv)


bias = np.linspace(0, 0.5, 6)


def fit_line(caps):
    """Intercept voltage, apparent doping and largest relative misfit."""
    y = 1 / np.array(caps)**2
    slope, start = np.polyfit(bias, y, 1)
    misfit = np.max(np.abs(slope * bias + start - y) / y)
    return start / slope, 2 / (q * eps_s * slope), misfit


def measure(doping, thickness, sheet=0.0):
    v_bi = built_in(doping)
    return fit_line([capacitance(v_bi + v, doping, thickness, sheet)
                     for v in bias])


def layer_shift(doping, thickness):
    return q * eps_s * doping * thickness**2 / (2 * eps_i**2)


# Slope, straightness and intercept for several thicknesses and dopings
cases = [(3e23, 0.0), (3e23, 4e-9), (3e23, 8e-9), (1e23, 4e-9)]
results = {}
for doping, thickness in cases:
    intercept, apparent, misfit = measure(doping, thickness)
    predicted = (built_in(doping) - thermal_term(doping)
                 + layer_shift(doping, thickness))
    assert misfit < 1e-4
    assert abs(apparent / doping - 1) < 5e-4
    assert abs(intercept - predicted) < 3e-4
    results[doping, thickness] = (intercept, apparent, misfit, predicted)

bare = results[3e23, 0.0][0]
shift_4 = results[3e23, 4e-9][0] - bare
shift_8 = results[3e23, 8e-9][0] - bare
assert abs(shift_8 / shift_4 - 4) < 0.06   # quadratic growth with thickness

# Zero-bias band bending of the example
v_bi, v_th = built_in(doping_ex), thermal_term(doping_ex)
s_ex = thickness_ex / eps_i
unit = q * eps_s * doping_ex
charge_formula = unit * (np.sqrt(s_ex**2 + 2 * (v_bi - v_th) / unit) - s_ex)
bending_formula = v_bi - s_ex * charge_formula
charge_0, bending_0 = solve_poisson(v_bi, doping_ex, thickness_ex)
assert abs(bending_0 - bending_formula) < 2e-4
intercept_ex, apparent_ex, misfit_ex, predicted_ex = results[3e23, 4e-9]
corrected = intercept_ex + v_th
assert corrected > v_bi > bending_0

# Thickness at which the layer shift and the thermal term cancel
cancel_thickness = eps_i * np.sqrt(2 * v_th / unit)
cancel_intercept = measure(doping_ex, cancel_thickness)[0]
assert abs(cancel_intercept - v_bi) < 3e-4

# Fixed interface charge moves the intercept rigidly
fixed_sheet = q * 1e15
fixed_result = measure(doping_ex, thickness_ex, fixed_sheet)
fixed_shift = fixed_result[0] - intercept_ex
assert abs(fixed_shift + fixed_sheet * s_ex) < 3e-4
assert abs(fixed_result[1] / apparent_ex - 1) < 5e-4


def measure_with_states(state_density):
    """States follow the bias but not the test signal (density in 1/m^2/eV)."""
    caps = []
    for v in bias:
        sheet = 0.0
        for _ in range(40):
            bending = solve_poisson(v_bi + v, doping_ex, thickness_ex, sheet)[1]
            new_sheet = q * state_density * (bending - bending_0)
            change = abs(new_sheet - sheet)
            sheet = new_sheet
            if change * s_ex < 1e-9:
                break
        else:
            raise RuntimeError("interface charge did not converge")
        caps.append(capacitance(v_bi + v, doping_ex, thickness_ex, sheet))
    return fit_line(caps)


states_low, states_high = measure_with_states(1e15), measure_with_states(1e16)
assert states_high[1] > states_low[1] > apparent_ex
assert states_high[0] > states_low[0] > intercept_ex

# Size of other neglected effects
charge_max, bending_max = solve_poisson(v_bi + bias[-1], doping_ex, thickness_ex)
n_i = np.sqrt(N_c * N_v) * np.exp(-gap / (2 * kT))
hole_ratio = (n_i / doping_ex)**2 * np.exp(bending_max / kT)
assert hole_ratio < 1e-3
field_semi, field_ins = charge_max / eps_s, charge_max / eps_i
decay = np.sqrt(2 * ins_mass * m_e * ins_barrier * q) / hbar
tunnel_exponent = 2 * decay * thickness_ex
richardson = mass_electron * m_e * q * k_B**2 / (2 * np.pi**2 * hbar**3)
fermi_depth = -kT * bulk_eta(doping_ex)
conductance = (richardson * temperature**2 / kT
               * np.exp(-(bending_0 + fermi_depth) / kT - tunnel_exponent))
cap_0 = capacitance(v_bi, doping_ex, thickness_ex)
leak_ratio = conductance / (2 * np.pi * frequency * cap_0)
assert leak_ratio < 1e-3
E_00 = hbar / 2 * np.sqrt(doping_ex / (mass_electron * m_e * eps_s))

print("INPUTS (rough typical values, n-InP with thin oxide)")
print(f"temperature = {temperature:.0f} K, kT/q = {1e3*kT:.2f} mV")
print(f"doping N = {doping_ex*1e-6:.1e} cm^-3")
print(f"relative permittivity: InP {eps_r_semi}, layer {eps_r_ins}")
print(f"layer thickness d = {thickness_ex*1e9:.1f} nm")
print(f"barrier = {barrier:.3f} eV")
print(f"masses: electron {mass_electron}, hole {mass_hole} m_e")
print(f"gap = {gap} eV")
print("IDEAL CONTACT")
print(f"band density N_c = {N_c*1e-6:.3e} cm^-3")
print(f"E_c - E_F in bulk = {1e3*fermi_depth:.2f} meV")
print(f"built-in potential V_bi = {v_bi:.4f} V")
print(f"thermal term V_th = {1e3*v_th:.2f} mV")
print(f"degeneracy part of V_th = {1e3*(v_th-kT):.2f} mV")
print(f"layer capacitance C_i = {1e5/s_ex:.1f} nF/cm^2")
print(f"layer constant 1/C_i^2 = {s_ex**2*1e8:.3e} cm^4/F^2")
print(f"layer shift, formula = {1e3*layer_shift(doping_ex, thickness_ex):.2f} mV")
print("NUMERICAL C-V CURVE")
for v in bias:
    c = capacitance(v_bi + v, doping_ex, thickness_ex)
    print(f"V_R = {v:.1f} V: C = {c*1e5:.2f} nF/cm^2,"
          f" 1/C^2 = {1e-8*1e16/c**2/1e0*1e-0:.4e} cm^4/F^2"
          if False else
          f"V_R = {v:.1f} V: C = {c*1e5:.2f} nF/cm^2,"
          f" 1/C^2 = {1e8/c**2:.4e} cm^4/F^2")
print(f"largest relative misfit of line = {misfit_ex:.1e}")
print(f"doping from slope = {apparent_ex*1e-6:.4e} cm^-3")
print(f"intercept V_0: fit {intercept_ex:.4f} V, formula {predicted_ex:.4f} V")
print(f"intercept without layer, fit = {bare:.4f} V")
print(f"layer shift from fits: 4 nm {1e3*shift_4:.2f} mV, 8 nm {1e3*shift_8:.2f} mV")
print(f"V_0 + V_th = {corrected:.4f} V")
print(f"extracted barrier = {corrected+fermi_depth:.4f} eV")
print(f"zero-bias charge Q = {charge_0*1e2:.4f} uC/cm^2")
print(f"zero-bias band bending = {bending_0:.4f} V")
print(f"zero-bias drop in layer = {v_bi-bending_0:.4f} V")
print(f"V_0 + V_th - band bending = {corrected-bending_0:.4f} V")
print(f"cancellation thickness = {cancel_thickness*1e9:.2f} nm")
print(f"intercept at that thickness = {cancel_intercept:.4f} V")
print("NEGLECTED EFFECTS")
print(f"fixed charge +1e11 cm^-2: intercept shift = {1e3*fixed_shift:.2f} mV")
for label, r in (("1e11", states_low), ("1e12", states_high)):
    print(f"states {label} cm^-2 eV^-1: V_0 = {r[0]:.4f} V,"
          f" N = {r[1]*1e-6:.3e} cm^-3, misfit {r[2]:.1e}")
print(f"band bending at 0.5 V reverse = {bending_max:.4f} V")
print(f"worst-case surface holes / N = {hole_ratio:.1e}")
print(f"peak field: InP {field_semi*1e-8:.3f}, layer {field_ins*1e-8:.3f} MV/cm")
print(f"layer tunnelling: barrier {ins_barrier} eV, mass {ins_mass} m_e")
print(f"tunnelling exponent = {tunnel_exponent:.1f}")
print(f"leakage / capacitive current at 1 MHz = {leak_ratio:.1e}")
print(f"InP tunnelling energy E_00 = {1e3*E_00:.2f} meV")
print("success")
```

Output:

```
INPUTS (rough typical values, n-InP with thin oxide)
temperature = 300 K, kT/q = 25.85 mV
doping N = 3.0e+17 cm^-3
relative permittivity: InP 12.5, layer 4.0
layer thickness d = 4.0 nm
barrier = 0.750 eV
masses: electron 0.08, hole 0.6 m_e
gap = 1.34 eV
IDEAL CONTACT
band density N_c = 5.678e+17 cm^-3
E_c - E_F in bulk = 11.70 meV
built-in potential V_bi = 0.7383 V
thermal term V_th = 28.24 mV
degeneracy part of V_th = 2.39 mV
layer capacitance C_i = 885.4 nF/cm^2
layer constant 1/C_i^2 = 1.276e+12 cm^4/F^2
layer shift, formula = 33.93 mV
NUMERICAL C-V CURVE
V_R = 0.0 V: C = 189.08 nF/cm^2, 1/C^2 = 2.7971e+13 cm^4/F^2
V_R = 0.1 V: C = 177.53 nF/cm^2, 1/C^2 = 3.1730e+13 cm^4/F^2
V_R = 0.2 V: C = 167.86 nF/cm^2, 1/C^2 = 3.5490e+13 cm^4/F^2
V_R = 0.3 V: C = 159.62 nF/cm^2, 1/C^2 = 3.9249e+13 cm^4/F^2
V_R = 0.4 V: C = 152.48 nF/cm^2, 1/C^2 = 4.3009e+13 cm^4/F^2
V_R = 0.5 V: C = 146.23 nF/cm^2, 1/C^2 = 4.6769e+13 cm^4/F^2
largest relative misfit of line = 4.8e-08
doping from slope = 3.0000e+17 cm^-3
intercept V_0: fit 0.7440 V, formula 0.7440 V
intercept without layer, fit = 0.7101 V
layer shift from fits: 4 nm 33.93 mV, 8 nm 135.72 mV
V_0 + V_th = 0.7722 V
extracted barrier = 0.7839 eV
zero-bias charge Q = 0.2213 uC/cm^2
zero-bias band bending = 0.4884 V
zero-bias drop in layer = 0.2499 V
V_0 + V_th - band bending = 0.2838 V
cancellation thickness = 3.65 nm
intercept at that thickness = 0.7383 V
NEGLECTED EFFECTS
fixed charge +1e11 cm^-2: intercept shift = -18.10 mV
states 1e11 cm^-2 eV^-1: V_0 = 0.7550 V, N = 3.044e+17 cm^-3, misfit 3.9e-05
states 1e12 cm^-2 eV^-1: V_0 = 0.8534 V, N = 3.440e+17 cm^-3, misfit 2.8e-04
band bending at 0.5 V reverse = 0.8953 V
worst-case surface holes / N = 2.5e-06
peak field: InP 0.274, layer 0.858 MV/cm
layer tunnelling: barrier 3.0 eV, mass 0.5 m_e
tunnelling exponent = 50.2
leakage / capacitive current at 1 MHz = 1.8e-23
InP tunnelling energy E_00 = 10.17 meV
success
```
